# Depopulation rate and level shift of Rydberg hydrogen in blackbody radiation: verification in Python

```python
# Blackbody rate and shift of hydrogen level nl (atomic units, H = p^2/2 - 1/r).
# w = E_j - E_nl, d2 = |<j|r|nl>|^2 summed over final m, f = (2/3) w d2, eta = 1/(n^3 kT).
# Rate  G = (4 a^3 kT/3) sum w^2 d2 g(|w|/kT), g = x/(e^x-1);  limit G0 = 4 a^3 kT/(3 n^2)
# Shift D = D0 sum f Phi(w/kT);  limit D0 = pi a^3 (kT)^2/3;  a = fine-structure constant.
# Also: G0 - Gsp <= G <= G0 for l>=1 (Gsp spontaneous), 1 - G/G0 ~ C eta^(1/3) for low l
# (l + 1/2 << (kT)^(-1/3)) when eta << 1 and kT << 1.
# Complete bound + continuum sums come from diagonalizing H in a B-spline basis.
import numpy as np, mpmath as mp
from scipy import constants as sc, sparse
from scipy.interpolate import BSpline
from scipy.linalg import eigh
from scipy.integrate import quad, trapezoid
from scipy.special import digamma, jv, jvp, airy

a = sc.alpha
Eh = sc.physical_constants['Hartree energy'][0]
a0 = sc.physical_constants['Bohr radius'][0]
T = 300.0
kT = sc.k*T/Eh
per_s, to_Hz = Eh/sc.hbar, Eh/sc.h
D0 = np.pi*a**3*kT**2/3
G0 = lambda n: 4*a**3*kT/(3*n**2)

def g(x):
    x = np.clip(np.abs(x), 1e-300, 700.0)
    return x/np.expm1(x)

def Phi(y):
    y = np.maximum(np.abs(np.asarray(y, float)), 1e-150)
    s, b = np.minimum(y, 200.0), np.maximum(y, 200.0)
    closed = 1 + 3*s**2/np.pi**2*(np.log(s/(2*np.pi)) - digamma(1 + 1j*s/(2*np.pi)).real)
    return np.where(y < 200, closed, -2*np.pi**2/(5*b**2) - 16*np.pi**4/(21*b**4))

def spectrum(n, l, dx=0.33, box=1.0, k=7):
    rmin = (l-1)**2/20 if l >= 10 else 0.0
    R = box*(3*n*n + 30*n)
    x0, x1 = np.sqrt(rmin+0.25), np.sqrt(R+0.25)
    br = np.linspace(x0, x1, int((x1-x0)/dx)+2)**2 - 0.25
    t = np.r_[[br[0]]*k, br, [br[-1]]*k]
    xg, wg = np.polynomial.legendre.leggauss(14)
    h = np.diff(br)[:, None]/2
    r, W = (br[:-1, None] + h*(xg+1)).ravel(), (h*wg).ravel()
    spl = BSpline(t, np.eye(len(t)-k-1)[:, 1:-1], k)
    B, dB = sparse.csr_matrix(spl(r)), sparse.csr_matrix(spl(r, nu=1))
    mat = lambda A, v: (A.T @ sparse.diags(W*v) @ A).toarray()
    S = mat(B, 1.0)
    sca = 1/np.sqrt(np.diag(S)); sca = np.outer(sca, sca)
    S = S*sca
    H0, C2, Rm = (mat(dB, 0.5)-mat(B, 1/r))*sca, mat(B, 0.5/r**2)*sca, mat(B, r)*sca
    def levels(L):  # shift-invert keeps round-off small for close Rydberg levels
        H = H0 + L*(L+1)*C2
        c = eigh(S, H + 20*S)[1]
        c = c/np.sqrt(np.sum(c*(S @ c), axis=0))
        E = np.sum(c*(H @ c), axis=0)
        o = np.argsort(E)
        return E[o], c[:, o]
    E, c = levels(l)
    E0, psi = E[n-l-1], c[:, n-l-1]
    assert abs(E0 + 0.5/n**2) < 1e-5/n**3
    w, d2 = [], []
    for L in (l-1, l+1):
        if L >= 0:
            E, c = levels(L)
            w.append(E-E0); d2.append(max(l, L)/(2*l+1)*(c.T @ (Rm @ psi))**2)
    w, d2 = np.concatenate(w), np.concatenate(d2)
    # tolerance set by round-off acting on |r|^2 ~ n^4
    assert abs(2/3*np.sum(w*d2) - 1) < 1e-4 and abs(n*n*np.sum(w**2*d2) - 1) < 1e-4
    return w, d2

rate = lambda w, d2: 4*a**3*kT/3*np.sum(w**2*d2*g(w/kT))
spont = lambda w, d2: 4*a**3/3*np.sum((-w[w < 0])**3*d2[w < 0])
dev = lambda w, d2: np.sum(2/3*w*d2*(Phi(w/kT)-1))
weight = lambda s, e: jvp(s, s*e)**2 + (1/e**2-1)*jv(s, s*e)**2

# golden rule: propagate a two-level system (gap 1, coupling V cos wt), integrate over w
om, V, dt = np.linspace(0.5, 1.5, 801), 1e-4, 0.05
def rhs(t, c):
    v = -1j*V*np.cos(om*t)
    return np.array([v*np.exp(-1j*t)*c[1], v*np.exp(1j*t)*c[0]])
c = np.array([np.ones(801), np.zeros(801)], complex); P = []
for i in range(2000):
    t = i*dt
    k1 = rhs(t, c); k2 = rhs(t+dt/2, c+dt/2*k1); k3 = rhs(t+dt/2, c+dt/2*k2); k4 = rhs(t+dt, c+dt*k3)
    c = c + dt/6*(k1+2*k2+2*k3+k4)
    if i in (999, 1999): P.append(trapezoid(abs(c[1])**2, om))
assert abs((P[1]-P[0])/50/(np.pi*V**2/2) - 1) < 5e-3  # finite window leaves ~1e-3

# Stark shift -alpha(w)<E^2>/2 of lower and upper level against Floquet diagonalization
F = 1e-3
for wf in (0.6, 1.7):
    HF = (np.kron(np.diag(wf*np.arange(-3, 4)), np.eye(2)) + np.kron(np.eye(7), np.diag([0., 1.]))
          + F/2*np.kron(np.eye(7, k=1)+np.eye(7, k=-1), np.array([[0., 1.], [1., 0.]])))
    ev = np.linalg.eigvalsh(HF)
    for E, wj in ((0.0, 1.0), (1.0, -1.0)):
        pred = -0.5*(2*wj/(wj**2-wf**2))*F**2/2
        assert abs((ev[np.argmin(abs(ev-E))]-E)/pred - 1) < 1e-4

# Planck field: atomic-unit <E^2> against Stefan-Boltzmann; D0 against SI ponderomotive energy
E2 = 4*a**3/np.pi*kT**4*quad(lambda x: x**3/np.expm1(x), 0, 80)[0]
assert abs(E2/(4*np.pi)*Eh/a0**3/(4*sc.sigma*T**4/sc.c) - 1) < 1e-7
wT = sc.k*T/sc.hbar
u_SI = lambda x: sc.hbar*(wT*x)**3/(np.pi**2*sc.c**3*np.expm1(x))
pond = sc.e**2/(2*sc.m_e*sc.epsilon_0)/wT*quad(lambda x: 1e18*u_SI(x)/x**2, 0, 80)[0]*1e-18/sc.h
assert abs(pond/(D0*to_Hz) - 1) < 1e-7

# Phi against principal-value quadrature
for y in (0.05, 1.0, 5.0, 20.0):
    pv = quad(lambda x: x**3/((x+y)*np.expm1(x)), 1e-12, 80, weight='cauchy', wvar=y, limit=400)[0]
    assert abs(6/np.pi**2*pv - Phi(y)) < 1e-6
for y in (150.0, 250.0):
    dq = 6/np.pi**2*quad(lambda x: x**3/((x*x-y*y)*np.expm1(x)), 0, 80)[0]
    assert abs(dq/Phi(y) - 1) < 1e-5

# Kepler harmonics by FFT, their sum, and the low-l constant
e = 0.6; M = 2*np.pi*np.arange(256)/256; u = M.copy()
for _ in range(50): u -= (u-e*np.sin(u)-M)/(1-e*np.cos(u))
xs, ys = np.fft.fft(np.cos(u)-e)/256, np.fft.fft(np.sqrt(1-e*e)*np.sin(u))/256
s = np.arange(1, 21)
assert np.allclose(s**2*(abs(xs[1:21])**2+abs(ys[1:21])**2), weight(s, e), rtol=1e-8, atol=0)
assert abs(weight(np.arange(1, 301), e).sum() - 0.5) < 1e-10
cJ = 2**(2/3)*abs(airy(0.0)[1])
assert abs(jvp(1e4, 1e4)*1e4**(2/3)/cJ - 1) < 1e-3  # next term ~ s^(-2/3)/5
mellin = float(-mp.gamma(mp.mpf(2)/3)*mp.zeta(mp.mpf(2)/3))
assert abs(quad(lambda t: 3*(1-g(t**3))/t**2, 0, 5)[0] + 3/5 - mellin) < 1e-6
C = 2*cJ**2*mellin

# 2p decay, third sum rule, 1s shift
w, d2 = spectrum(2, 1); A2p = spont(w, d2)*per_s
assert abs(A2p/((2/3)**8*a**3*per_s) - 1) < 1e-6
j = np.argmin(w)
A_SI = (abs(w[j])*per_s)**3*sc.e**2*d2[j]*a0**2/(3*np.pi*sc.epsilon_0*sc.hbar*sc.c**3)
assert abs(A_SI/A2p - 1) < 1e-6
for n, l in ((10, 0), (10, 1), (10, 5), (50, 49)):
    w, d2 = spectrum(n, l)
    assert abs(np.sum(w**3*d2) - (2/n**3 if l == 0 else 0)) < 1e-4*np.sum(abs(w)**3*d2)
w, d2 = spectrum(1, 0)
pol1s = np.sum(2/3*d2/w); D1s = D0*np.sum(2/3*w*d2*Phi(w/kT))
assert abs(pol1s - 4.5) < 1e-6 and abs(D1s/(-2*np.pi**3*a**3/15*4.5*kT**4) - 1) < 1e-3

print(f"T = {T:.0f} K, kT = {kT:.5e} hartree, alpha^3 = {a**3:.5e}")
print(f"hartree/h = {to_Hz:.5e} Hz, hartree/hbar = {per_s:.5e} 1/s")
print(f"D0 = {D0:.4e} hartree = {D0*to_Hz:.1f} Hz (SI quadrature {pond:.1f} Hz)")
print(f"G0 n^2 = {G0(1):.4e} a.u. = {G0(1)*per_s:.4e} 1/s")
print(f"(kT)^(-1/3) = {kT**(-1/3):.3f} (a.u.)")
print(f"2^(2/3)|Ai'(0)| = {cJ:.5f}, -Gamma(2/3)zeta(2/3) = {mellin:.4f}")
print(f"C = {C:.4f}, C (kT)^(-1/3) = {C*kT**(-1/3):.2f} (dimensionless)")
print(f"A(2p) = {A2p:.4e} 1/s; 1s: polarizability {pol1s:.5f} a.u., shift {D1s*to_Hz:.5f} Hz")
res = {}
for n, l in ((30, 0), (50, 0), (50, 1), (50, 10), (50, 49), (100, 0)):
    w, d2 = spectrum(n, l)
    G, Gs, dv, eta = rate(w, d2), spont(w, d2), dev(w, d2), 1/(n**3*kT)
    D = D0*np.sum(2/3*w*d2*Phi(w/kT))
    s = np.arange(1, int(40/eta))
    kepler = 2*np.sum(g(s*eta)*weight(s, np.sqrt(1-(l+0.5)**2/n**2)))
    res[n, l] = (G/G0(n), dv)
    assert G < G0(n) and abs(kepler - G/G0(n)) < 0.01 and abs(dv) < 2*eta
    if l > 0: assert G + Gs > G0(n)
    if l == 0 and n >= 50:  # neglected terms are estimated at about 4 %
        assert abs((1-G/G0(n))/(C*eta**(1/3)) - 1) < 0.08
    print(f"n={n} l={l}: eta = {eta:.4e}, sum f = {2/3*np.sum(w*d2):.5f}, n^2 sum w^2 d2 = {n*n*np.sum(w**2*d2):.5f}")
    print(f"  G0 = {G0(n)*per_s:.1f} 1/s, G = {G*per_s:.1f} 1/s, Gsp = {Gs*per_s:.2f} 1/s")
    print(f"  G/G0 = {G/G0(n):.4f}, Kepler {kepler:.4f}, low-l law {1-C*eta**(1/3):.4f}")
    print(f"  D = {D*to_Hz:.1f} Hz, D/D0-1 = {dv:.3e}, (D/D0-1)/eta = {dv/eta:.3f}")
    if l == n-1:
        rem = (G+Gs)/G0(n) - 1
        assert 0 < rem < eta**2/6
        print(f"  (G+Gsp)/G0-1 = {rem:.2e}, eta^2/12 = {eta**2/12:.2e}")
ratio = res[50, 0][1]/res[100, 0][1]
assert 5.5 < ratio < 10.5  # order-eta departure predicts about 8
print(f"shift departure ratio 50s/100s = {ratio:.2f}")
w, d2 = spectrum(50, 0, dx=0.27, box=1.3)
cG, cD = abs(rate(w, d2)/G0(50) - res[50, 0][0]), abs(dev(w, d2) - res[50, 0][1])
assert cG < 1e-4 and cD < 1e-4
print(f"50s basis change: G/G0 by {cG:.1e}, D/D0 by {cD:.1e}")
print(f"dipole parameter 2 n^2 alpha kT: n=50 {5000*a*kT:.3f}, n=100 {20000*a*kT:.3f}")
print("finished without a failed check")
```

Printed output:

```
T = 300 K, kT = 9.50043e-04 hartree, alpha^3 = 3.88594e-07
hartree/h = 6.57968e+15 Hz, hartree/hbar = 4.13414e+16 1/s
D0 = 3.6729e-13 hartree = 2416.7 Hz (SI quadrature 2416.7 Hz)
G0 n^2 = 4.9224e-10 a.u. = 2.0350e+07 1/s
(kT)^(-1/3) = 10.172 (a.u.)
2^(2/3)|Ai'(0)| = 0.41085, -Gamma(2/3)zeta(2/3) = 3.3143
C = 1.1189, C (kT)^(-1/3) = 11.38 (dimensionless)
A(2p) = 6.2683e+08 1/s; 1s: polarizability 4.50000 a.u., shift -0.03875 Hz
n=30 l=0: eta = 3.8985e-02, sum f = 1.00000, n^2 sum w^2 d2 = 1.00000
  G0 = 22611.0 1/s, G = 14615.3 1/s, Gsp = 21102.17 1/s
  G/G0 = 0.6464, Kepler 0.6418, low-l law 0.6206
  D = 2340.0 Hz, D/D0-1 = -3.174e-02, (D/D0-1)/eta = -0.814
n=50 l=0: eta = 8.4207e-03, sum f = 1.00000, n^2 sum w^2 d2 = 1.00000
  G0 = 8140.0 1/s, G = 6358.7 1/s, Gsp = 4629.30 1/s
  G/G0 = 0.7812, Kepler 0.7783, low-l law 0.7724
  D = 2399.4 Hz, D/D0-1 = -7.132e-03, (D/D0-1)/eta = -0.847
n=50 l=1: eta = 8.4207e-03, sum f = 1.00000, n^2 sum w^2 d2 = 1.00000
  G0 = 8140.0 1/s, G = 6396.1 1/s, Gsp = 43499.07 1/s
  G/G0 = 0.7858, Kepler 0.7831, low-l law 0.7724
  D = 2400.2 Hz, D/D0-1 = -6.812e-03, (D/D0-1)/eta = -0.809
n=50 l=10: eta = 8.4207e-03, sum f = 1.00000, n^2 sum w^2 d2 = 1.00000
  G0 = 8140.0 1/s, G = 7458.1 1/s, Gsp = 837.33 1/s
  G/G0 = 0.9162, Kepler 0.9163, low-l law 0.7724
  D = 2415.2 Hz, D/D0-1 = -6.224e-04, (D/D0-1)/eta = -0.074
n=50 l=49: eta = 8.4207e-03, sum f = 1.00000, n^2 sum w^2 d2 = 1.00000
  G0 = 8140.0 1/s, G = 8105.1 1/s, Gsp = 34.97 1/s
  G/G0 = 0.9957, Kepler 0.9957, low-l law 0.7724
  D = 2416.7 Hz, D/D0-1 = -1.720e-06, (D/D0-1)/eta = -0.000
  (G+Gsp)/G0-1 = 6.28e-06, eta^2/12 = 5.91e-06
n=100 l=0: eta = 1.0526e-03, sum f = 1.00000, n^2 sum w^2 d2 = 1.00000
  G0 = 2035.0 1/s, G = 1808.7 1/s, Gsp = 583.22 1/s
  G/G0 = 0.8888, Kepler 0.8873, low-l law 0.8862
  D = 2414.5 Hz, D/D0-1 = -9.073e-04, (D/D0-1)/eta = -0.862
shift departure ratio 50s/100s = 7.86
50s basis change: G/G0 by 3.7e-11, D/D0 by 7.9e-12
dipole parameter 2 n^2 alpha kT: n=50 0.035, n=100 0.139
finished without a failed check
```
